How deep does elastic trapping reach into a silicon-carbide gate oxide?

**Question.** The gate of an n-channel SiC transistor is switched on and held for one second. Channel electrons tunnel into empty traps in the oxide, and the threshold voltage drifts. Take a barrier of 2.7 eV, a tunnelling mass of 0.42 electron masses and an attempt time of 1 ps. If trapping is elastic, how deep do the filled traps extend, how does that depth scale, and how far can the number be trusted?

**Answer.**

**The decay of the trapping rate**

Let x be the distance from the interface into the oxide. An electron at the channel band edge lies an energy φ below the oxide conduction band, taken flat for now. With tunnelling mass m, its wave in the oxide obeys

−(ħ²/2m) ψ″ + φψ = 0.

Hence ψ″ = κ²ψ, and the solution that decays into the oxide is

ψ ∝ exp(−κx), κ = √(2mφ)/ħ.

A small trap at depth x couples to the channel in proportion to the channel wave at that place. The transition rate is quadratic in the coupling, so it falls as exp(−2κx). The trapping time is therefore

τ(x) = τ₀ exp(2κx).

The attempt time τ₀ collects everything that does not depend exponentially on depth.

A solvable one-dimensional model tests this law and shows what τ₀ may contain. The channel fills x < 0. The trap is an attractive delta well at x = d inside the barrier, and the mass is m throughout. We seek a state that leaks from the trap into the channel:

ψ = exp(−ikx) for x < 0,
ψ = A exp(λx) + B exp(−λx) for 0 < x < d,
ψ = C exp[−λ(x − d)] for x > d.

Continuity of ψ and ψ′ at x = 0 gives A + B = 1 and λ(A − B) = −ik. Therefore

A = (λ − ik)/(2λ), B = (λ + ik)/(2λ), r ≡ B/A = (λ + ik)/(λ − ik).

Choose the well strength so that the isolated trap has decay constant κ. The slope then jumps at the trap by −2κψ(d). Dividing the jump by ψ(d) gives

−λ − λ[1 − r exp(−2λd)]/[1 + r exp(−2λd)] = −2κ.

The left side combines to −2λ/[1 + r exp(−2λd)], so

λ = κ[1 + r exp(−2λd)].

For a deep trap the second term is small, and λ − κ ≈ κr exp(−2κd), with r taken at λ = κ. The energy is a constant minus ħ²λ²/(2m), so its imaginary part is

Im E ≈ −(ħ²κ²/m) Im r exp(−2κd).

Here ħ²κ²/m = 2φ. Multiplying numerator and denominator of r by κ + ik gives Im r = 2κk/(κ² + k²). The probability decays at the rate −2 Im E/ħ, which is

Γ = (4φ/ħ) [2κk/(κ² + k²)] exp(−2κd).

The complex resonance condition was also solved numerically at d = 1.5 and 2.5 nm, for an electron 0.1 eV above the channel bottom, with the oxide conduction band placed 2.7 eV above that electron. The logarithm of the rate fell by 10.911 per nm, which agrees with 2κ for the parameters of the question.

**From a rate to a filling front**

Let f be the probability that a trap is filled, and f_F the occupation of channel states at the same energy. Treat the trap as a single level without spin degeneracy. Capture needs a filled channel state and an empty trap; emission needs the reverse. Because the process is elastic, both have the same underlying rate 1/τ:

df/dt = [f_F(1 − f) − (1 − f_F)f]/τ = (f_F − f)/τ.

The products f_F f cancel, so the relaxation time does not depend on f_F. For a trap that starts empty,

f(x,t) = f_F{1 − exp[−t/τ(x)]}.

From here on f_F = 1, the limit of fully occupied channel states. A smaller constant f_F multiplies the filling, and with it the trapped charge and the voltage shift, but leaves the depth scale unchanged. Only traps level in energy with channel states take part in this elastic process.

Define the front X as the depth at which τ(X) = t. There the filling is 1 − 1/e = 0.632. Taking the logarithm of t = τ₀ exp(2κX) gives

X = L/(2κ), L = ln(t/τ₀).

For the numbers of the question, ħ²/(2mₑ) = 0.0381 eV nm², where mₑ is the electron mass, and

κ = √(0.42 × 2.7/0.0381) nm⁻¹ = 5.46 nm⁻¹,
L = ln(10¹²) = 27.63,
X = 27.63/(2 × 5.456 nm⁻¹) = 2.53 nm.

The elastic depth is thus about 2.5 nm, or 48 bohr.

**How the depth scales**

Depth grows with the logarithm of time. One more decade of stress adds

ln(10)/(2κ) = 0.211 nm.

Lengthening τ₀ by a decade removes the same amount. At fixed t and τ₀, X varies as 1/√(mφ), so small changes obey

δX/X = −½(δm/m + δφ/φ).

A barrier 10% higher makes the front about 5% shallower, or roughly 0.1 nm. That is less than the effect of one decade in the attempt time. The mass is less certain than this. At 2.7 eV inside a gap of about 9 eV the oxide band is not parabolic, and quoted tunnelling masses depend on the dispersion assumed. With the two-band form κ² = 2mφ(1 − φ/E_g)/ħ², E_g = 9 eV and the same 0.42, the front lies at 3.0 nm. Parabolic masses of 0.30 and 0.50 give 3.0 and 2.3 nm.

The front is narrow but not a step. Put s = t/τ = exp(L − 2κx), so that f = 1 − exp(−s). Filling of 90% requires s = ln 10, and filling of 10% requires s = ln(10/9). Since x = (L − ln s)/(2κ), the distance between these points is

w = ln[ln 10/ln(10/9)]/(2κ) = 0.283 nm.

This width does not change with time while the front is well inside the oxide.

The total trapped charge is set by the equivalent fully filled depth M₀ = ∫f dx. Integrate by parts. The boundary term xf vanishes at x = 0 and at large x, leaving

M₀ = −∫x df = (1/2κ) ∫ exp(−s)(L − ln s) ds.

The s integral runs from 0 to t/τ₀. Extending it to infinity costs a term exponentially small in t/τ₀. With ∫exp(−s) ds = 1 and ∫exp(−s) ln s ds = −γ, where γ = 0.577 is Euler's constant,

M₀ = (L + γ)/(2κ) = 2.585 nm.

It exceeds X by 0.05 nm because the tail beyond the front holds the equivalent of 0.073 nm of full filling, while only 0.020 nm is missing behind it.

The opposite limit, t ≪ τ₀, has no front. Then f ≈ (t/τ₀) exp(−2κx) at every depth, and

M₀ ≈ t/(2κτ₀).

Trapping therefore starts linearly in time and becomes logarithmic after the nearest traps have filled.

**What the depth means for the threshold voltage**

Let the aligned traps have uniform density n per volume, and let the gate lie at x = t_ox. Hold the field at the channel surface fixed, so that the channel charge is the same before and after trapping. The trapped electrons have charge density −qnf, where q is the elementary charge. Poisson's equation for the extra potential is

V″ = qnf/ε, V′(0) = 0, V(0) = 0.

Integrating twice, and exchanging the order of integration in the second step, gives the extra gate voltage

ΔV = (qn/ε) ∫₀^{t_ox} dx ∫₀^x f(y) dy = (qn/ε) ∫₀^{t_ox} (t_ox − y) f(y) dy.

The shift is positive, as trapped electrons require. Since the filling is negligible at the gate, the integrals may run to infinity:

ΔV = (qn/ε)(t_ox M₀ − M₁), M₁ = ∫x f dx.

A second integration by parts gives M₁ = −½∫x² df. Using ∫exp(−s) ln²s ds = γ² + π²/6,

M₁ = (L² + 2Lγ + γ² + π²/6)/(8κ²) = [(L + γ)² + π²/6]/(8κ²) = 3.35 nm².

Take t_ox = 50 nm, relative permittivity 3.9 and a chosen density n = 10¹⁸ cm⁻³. Then qn/ε = 0.00464 V/nm², and

ΔV = 0.00464 × (50 × 2.585 − 3.35) V = 0.58 V.

Differentiating with respect to L gives the drift per decade:

ln(10) dΔV/dL = (qn/ε) [ln(10)/(2κ)] (t_ox − M₀) = 0.046 V.

The shift is proportional to n, whereas X does not depend on n while the trapped charge barely alters the barrier. Here that charge produces a field of 0.12 MV/cm, 4% of an applied 3 MV/cm.

**Recovery after the stress**

Suppose the gate is then changed so that the same traps face empty channel states, with τ(x) unchanged. After a recovery time t_r, the remaining filling is

f = exp(−t_r/τ) − exp[−(t + t_r)/τ].

This is the difference of two fillings, for times t + t_r and t_r. If both times are much longer than τ₀, the constants γ cancel and the remaining filled depth is

M_rem = ln[(t + t_r)/t_r]/(2κ).

For equal stress and recovery times it is ln(2)/(2κ) = 0.064 nm, or 2.5% of M₀. If switching the gate instead places the traps opposite the SiC band gap, there are no band states to receive the electrons elastically, and this fast recovery does not follow.

**How the oxide field and barrier shape change the depth**

A positive gate voltage tilts the barrier. At the electron's fixed energy the local barrier is φ − eFx, where eF is the field written as energy per length. In the WKB approximation the tunnelling exponent replaces 2κX:

L = 2κ ∫₀^{X_F} √(1 − eFx/φ) dx
 = (4κφ/3eF) [1 − (1 − eFX_F/φ)^{3/2}].

Solving for the depth gives

X_F = (φ/eF) {1 − [1 − 3eFL/(4κφ)]^{2/3}}.

To see the first effect, put y = eFX_F/φ and u = eFX/φ. Since L = 2κX, the condition is 1 − (1 − y)^{3/2} = 3u/2. Expanding the left side gives 3y/2 − 3y²/8 + … = 3u/2, hence y ≈ u + u²/4 and

X_F ≈ X[1 + eFX/(4φ)].

At 3 MV/cm, eF = 0.3 eV/nm. This first correction gives 2.71 nm, and the full WKB expression gives 2.76 nm.

Following |ψ|² of the channel wave alone, the Airy solution of the tilted barrier gives 2.78 nm. The small difference comes mainly from the WKB prefactor: |ψ|² also carries a factor 1/κ(x), which grows as the barrier falls. At the front the barrier is 1.87 eV, so this factor adds ½ ln(2.7/1.87) = 0.18 to the logarithm of |ψ|². Dividing by the local decay rate, 9.1 nm⁻¹, gives 0.02 nm. This is not a better value for the front, because the trap's own coupling also depends on the local barrier. For the delta well, the squared strength and the normalisation together contribute κ(x)³, so the rate carries κ(x)² overall, and the front lies at 2.72 nm, shallower than the WKB value. The field correction is thus known to a few hundredths of a nanometre at best.

The formula for X_F needs the front to stay inside the barrier, which ends at φ/eF = 9.0 nm. Crossing the whole triangle costs an exponent

4κφ/(3eF) = 65.5,

against the 27.6 available in one second. With the same attempt time, direct escape into the oxide conduction band is therefore negligible on this time scale.

The image force also lowers the barrier. An electron in the oxide, with fast relative permittivity ε_o = 2.1, is attracted towards SiC, with ε_s = 6.5. Its image lies a distance 2x away, and the energy is half the corresponding charge–charge interaction:

U = −[e²/(16πε₀ε_o x)] (ε_s − ε_o)/(ε_s + ε_o) ≡ −φb/x, b = 0.0325 nm.

The barrier is φ(1 − b/x) for x > b and is set to zero nearer the interface. With x = b cosh²v, the square root becomes tanh v and dx = 2b cosh v sinh v dv. The integrand is then 2b sinh²v = b(cosh 2v − 1), and the front condition becomes

2κ{√[X(X − b)] − b arccosh √(X/b)} = L.

Its solution is 2.64 nm. Neither the WKB approximation nor a continuum dielectric can be trusted at distances as small as b, so this is only a size estimate.

The electron is also confined in the channel. Gauss's law gives a SiC surface field of 3.0 × 3.9/9.7 = 1.21 MV/cm. In a triangular well of slope eF_s with a hard wall, the wave is an Airy function, and its first zero sets the lowest level:

E₁ = 2.338 eF_s ℓ, ℓ = [ħ²/(2m_s eF_s)]^{1/3}.

For a confinement mass m_s of 0.33 electron masses, E₁ = 0.278 eV. The barrier becomes 2.42 eV and the front moves to 2.67 nm. This correction is generous: channel charge weakens the field away from the interface, and a finite wall lets the wave spread, both of which lower E₁.

Each of these depths was found with the other corrections absent. Each correction moves the front deeper, by no more than 0.25 nm. Since all act in the same direction, their combined effect is larger: with field, image force and the generous confinement energy in one WKB exponent, the front lies at 3.13 nm, 0.6 nm deeper than for the flat barrier.

**Two larger uncertainties**

The first is the attempt time. The one-dimensional trap model gives τ₀ = 1.6 × 10⁻¹⁶ s for its 0.1 eV electron, not 1 ps. With that value the front would lie at 3.33 nm. The model leaves out the lateral spreading of the wave and the shape of a real defect, so its prefactor is no better established for a device than 1 ps. It does show that τ₀ is a separate input, which the barrier height does not fix.

The second is lattice relaxation. When an oxide defect captures an electron, the surrounding atoms can move to new positions. Suppose this requires a thermal barrier E_b and leaves the prefactor τ₀ unchanged:

τ = τ₀ exp(2κx + E_b/k_BT).

Setting τ = t gives

X_T = X − E_b/(2κk_BT).

For E_b = 0.5 eV, the front lies at 0.76 nm at 300 K and 1.35 nm at 450 K. The loss of depth varies as 1/T. Scaling the 1.77 nm loss at 300 K shows that it equals the whole 2.53 nm near 210 K. Below that temperature, this thermally activated law gives no filling front inside the oxide after one second. Tunnelling of the atoms themselves, left out here, can keep real capture going in the cold.

At fixed temperature and E_b, X_T still advances by 0.211 nm per decade. Moreover, if E_b varies among traps at one depth, those filled by time t satisfy roughly E_b < k_BT(L − 2κx), a limit that also moves with ln t. Logarithmic drift is therefore not by itself evidence of elastic tunnelling.

**Comparison with a real device**

The barrier, mass, 50 nm oxide and 3 MV/cm field are rough typical values for a 4H-SiC/SiO₂ power transistor. The field is well below the roughly 10 MV/cm at which good SiO₂ breaks down. The trap density is a round choice, and real densities depend strongly on how the interface was processed; the resulting 0.58 V after one second is large for a well-passivated device. For this filled depth and trap density it is also an upper limit, since it assumes f_F = 1. At 3 MV/cm the channel holds at most 6.5 × 10¹² electrons per cm², and at 300 K, with three valleys and an in-plane mass of 0.42 electron masses, these occupy even the lowest channel states to at most about 0.4. Higher subbands and depletion charge lower this to about 0.3, and states k_BT higher are filled about half as much. The elastic shift would then be about 0.2 V or less, with the depth unchanged. The assumption most seriously broken is that of purely elastic capture. With the 0.5 eV relaxation barrier, the depth at 300 K falls from 2.5 to about 0.8 nm, and at the same trap density the shift calculated with f_F = 1 falls from 0.58 V to about 0.2 V. At such depths the change of composition close to the interface also matters, and a uniform oxide barrier becomes a poor description.

The answer of 2.5 nm thus belongs to elastic trapping with a 1 ps attempt time. Within that model each correction to the barrier, taken alone, shifts it by about a tenth of its value or less, and all three together by about 0.6 nm. The choice of oxide mass and dispersion shifts it by up to 0.5 nm. The attempt time of the one-dimensional model would shift it by 0.8 nm, and a 0.5 eV relaxation barrier at 300 K shifts it by 1.8 nm. The numerical output lists the values separately.

Table of computed values

```
Barrier: 2.7 eV
Tunnelling mass: 0.42 electron masses
Attempt time: 1.0e-12 s
Stress time: 1.0 s
Decay constant kappa: 5.456 nm^-1
Logarithm of time ratio: 27.631 (no unit)
Front depth: 2.532 nm
Front depth: 47.9 bohr
Advance per decade: 0.211 nm
Filling at front: 0.632 (no unit)
Equivalent filled depth: 2.585 nm
90-to-10 percent front width: 0.283 nm
First moment M1: 3.349 nm^2
Resonance test, log-rate slope: 10.911 nm^-1
Resonance test, channel energy: 0.1 eV
1D delta-trap attempt time: 1.64e-16 s
Front with that attempt time: 3.33 nm
Oxide thickness: 50 nm
Aligned trap density: 1.0e+18 cm^-3
Oxide static permittivity: 3.9 (relative)
Threshold shift: 0.584 V
Threshold shift per decade: 0.046 V
Field from filled traps: 0.120 MV/cm
Oxide field: 3.0 MV/cm
Front with oxide field, WKB: 2.755 nm
Front with oxide field, Airy: 2.776 nm
Barrier exit distance: 9.0 nm
Full-barrier escape action: 65.5 (no unit)
Fast permittivity, oxide: 2.1 (relative)
Fast permittivity, SiC: 6.5 (relative)
Image-force length b: 0.0325 nm
Front with image force: 2.642 nm
SiC static permittivity: 9.7 (relative)
SiC confinement mass: 0.33 electron masses
SiC surface field: 1.21 MV/cm
Channel confinement energy: 0.278 eV
Front with confinement: 2.674 nm
Relaxation barrier: 0.5 eV
Front with relaxation at 300 K: 0.76 nm
Front with relaxation at 450 K: 1.35 nm
```
